# Why NiSi grows equally at its Ni2Si and silicon interfaces: a program that tests the result

```python
"""
Result under test: when Ni2Si + Si -> 2 NiSi proceeds by Ni motion alone,
with no metal left, equal amounts of NiSi form at its two interfaces.
upper = NiSi units formed at the Ni2Si interface (per area)
lower = NiSi units formed at the silicon interface (per area)
For a start compound M_a Si and a product M_b Si: lower/upper = (a-b)/b.
If Si carries a share s of the moving atoms: lower/upper = (1-s)/(1+s).
Thickness L of NiSi: L^2 = 4 D (dmu/kT) t, with dmu the energy released
per Ni2Si + Si -> 2 NiSi and D the Ni self-diffusion coefficient in NiSi
(neither the chemical one nor one reduced by tracer correlation), averaged
over the Ni chemical potential across the layer.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import k as k_joule, e as e_charge


def diffuse(a=2.0, width=0.04, power=1, feed=0.0, t_end=300.0, half=40):
    """Ni-only diffusion on fixed Si cells; x is the number of Ni per Si.

    The potential is flat in two-phase cells and rises by 1 across the
    narrow NiSi range 1 < x < 1+width. The flux is the difference of
    potential**power, so power > 1 gives a composition-dependent mobility.
    feed > 0 holds a metal supply at the left end (for a = 2).
    """
    x = np.zeros(2 * half)
    x[:half] = a
    if feed > 0:
        x[:half] += width * (1 - (np.arange(half) + 0.5) / half)
    start_ni = x.sum()
    steps = int(np.ceil(t_end / (0.4 * width / power)))
    dt = t_end / steps
    flux = np.zeros(2 * half + 1)
    supplied = 0.0
    for _ in range(steps):
        u = np.minimum(np.maximum((x - 1) / width, 0), 1)
        if power != 1:
            u = u**power
        if feed > 0:
            u += feed * np.minimum(np.maximum((x - 2) / width, 0), 1)
            flux[0] = 2 * (1 + feed - u[0])
            supplied += dt * flux[0]
        flux[1:-1] = u[:-1] - u[1:]
        x += dt * (flux[:-1] - flux[1:])
    assert abs(x.sum() - start_ni - supplied) < 1e-7
    rich = np.clip((x[:half] - 1 - width) / (a - 1 - width), 0, 1)
    upper = np.sum(1 - rich)
    lower = np.sum(np.clip(x[half:], 0, 1))
    assert upper < half - 1 and lower < half - 1
    return upper, lower


# Moving-interface calculations, with finite range of composition
t_run = 300.0
cases = [("Ni2Si start, range 0.04", 2.0, 0.04, 1),
         ("Ni2Si start, range 0.02", 2.0, 0.02, 1),
         ("Ni2Si start, varying mobility", 2.0, 0.04, 2),
         ("M3Si start, range 0.04", 3.0, 0.04, 1)]
print("MOVING-INTERFACE TESTS (amounts in Si cells)")
ratios = []
for label, a, width, power in cases:
    upper, lower = diffuse(a, width, power, t_end=t_run)
    mean_excess = width * power / (power + 1)
    predicted = a / (1 + mean_excess) - 1
    ratio = lower / upper
    ratios.append(ratio)
    print(f"{label}: upper {upper:.2f}, lower {lower:.2f}")
    print(f"  lower/upper {ratio:.4f}, predicted {predicted:.4f}")
    assert abs(ratio / predicted - 1) < 0.005
    if a == 2 and power == 1:
        growth = (upper + lower)**2 / t_run
        print(f"  (total)^2/time {growth:.3f}, sharp-interface value 4")
        # finite composition range and cell size shift the rate slightly
        assert abs(growth / 4 - 1) < 0.06
# Removing the composition range must restore equality
limit_ratio = 2 * ratios[1] - ratios[0]
print(f"Ni2Si ratio extrapolated to zero range: {limit_ratio:.4f}")
assert abs(limit_ratio - 1) < 0.005

# Metal not exhausted: compare with separately integrated interfaces
feed, half = 0.3, 40


def sharp(t, y):
    across = 1 / (y[0] + y[1])
    return [across - feed / (half - y[0]), across]


fed_upper, fed_lower = diffuse(width=0.02, feed=feed, t_end=t_run)
sol = solve_ivp(sharp, (0.01, t_run), [0.1, 0.1], rtol=1e-8, atol=1e-10)
ode_upper, ode_lower = sol.y[:, -1]
print(f"Metal still present: upper {fed_upper:.2f}, lower {fed_lower:.2f}")
print(f"  sharp interfaces: upper {ode_upper:.2f}, lower {ode_lower:.2f}")
print(f"  lower/upper with metal present: {fed_lower / fed_upper:.3f}")
assert abs(fed_upper / ode_upper - 1) < 0.05
assert abs(fed_lower / ode_lower - 1) < 0.05
assert fed_lower / fed_upper > 1.1


# Atom inventories on the two sides; rows Ni and Si, columns phases
def inventory(s):
    """Changes of phase amounts when one atom crosses, Si share s."""
    top = np.linalg.solve([[2, 1], [1, 1]], [-(1 - s), s])
    bottom = np.linalg.solve([[1, 0], [1, 1]], [1 - s, -s])
    return top, bottom


print("EFFECT OF MOVING SILICON")
for s in (0.0, 0.05, 0.5, 1.0):
    top, bottom = inventory(s)
    ratio = bottom[0] / top[1]
    print(f"Si share {s:.2f}: lower/upper = {ratio:.4f}")
    assert abs(ratio - (1 - s) / (1 + s)) < 1e-12

# Worked example: rough typical volumes and energies, assumed D
v_ni, v_si, v_ni2si, v_nisi = 0.0109, 0.0200, 0.0327, 0.0241  # nm^3
g_ni2si, g_nisi = -1.45, -0.88  # eV per formula unit, from elements
film, temp, diff = 10.0, 600.0, 0.1  # nm, K, nm^2/s
kt = k_joule * temp / e_charge
ni_area = film / v_ni
ni2si_area = ni_area / 2
top, bottom = inventory(0.0)
crossed = ni2si_area / -top[0]
upper_nm = crossed * top[1] * v_nisi
lower_nm = crossed * bottom[0] * v_nisi
total_nm = upper_nm + lower_nm
ni2si_nm = ni2si_area * v_ni2si
si_second = -crossed * bottom[1] * v_si
si_first = ni2si_area * v_si
dmu = g_ni2si - 2 * g_nisi
energy_change = top @ [g_ni2si, g_nisi] + bottom @ [g_nisi, 0.0]
assert abs(energy_change + dmu) < 1e-12
assert abs(total_nm / v_nisi - ni_area) < 1e-9 * ni_area
time_full = total_nm**2 / (4 * diff * dmu / kt)

print("WORKED EXAMPLE")
print(f"Rough volumes Ni, Si: {v_ni:.4f}, {v_si:.4f} nm^3")
print(f"Rough volumes Ni2Si, NiSi: {v_ni2si:.4f}, {v_nisi:.4f} nm^3")
print(f"Ni film: {film:.1f} nm; Ni atoms: {ni_area:.0f} per nm^2")
print(f"Ni2Si at metal exhaustion: {ni2si_nm:.1f} nm")
print(f"Ni atoms that cross NiSi: {crossed:.0f} per nm^2")
print(f"NiSi formed at Ni2Si interface: {upper_nm:.2f} nm")
print(f"NiSi formed at Si interface: {lower_nm:.2f} nm")
print(f"Each part in angstrom: {10 * lower_nm:.1f} angstrom")
print(f"Total NiSi: {total_nm:.1f} nm")
print(f"Depth below NiSi top of ideal marker set at Si interface when NiSi starts: {upper_nm:.2f} nm")
print(f"Si consumed making Ni2Si: {si_first:.2f} nm")
print(f"Si consumed making NiSi: {si_second:.2f} nm")
print(f"Rough formation energy Ni2Si: {g_ni2si:.2f} eV per unit")
print(f"Rough formation energy NiSi: {g_nisi:.2f} eV per unit")
print(f"Driving energy per Ni crossing: {dmu:.2f} eV")
print(f"Temperature: {temp:.0f} K; kT: {kt:.4f} eV")
print(f"Assumed mean Ni self-diffusion coefficient: {diff:.2f} nm^2/s")
print(f"Time to consume all Ni2Si: {time_full:.0f} s")
print(f"Time to reach half the thickness: {time_full / 4:.0f} s")

# Sizes of neglected effects for these numbers
range_size = 0.01
range_ratio = 2 / (1 + range_size / 2) - 1
solubility, wafer = 1e-6, 5e5  # Ni per nm^3 (rough upper bound), nm
lost = solubility * wafer / crossed
jump = 0.25  # nm, rough atomic jump length
jump_drive = dmu * jump / (total_nm * kt)
print("NEGLECTED EFFECTS")
print(f"Range {range_size:.2f} Ni per Si: lower/upper {range_ratio:.4f}")
print(f"Assumed Ni solubility bound in Si: {solubility:.0e} per nm^3")
print(f"Wafer thickness: {wafer:.0e} nm")
print(f"Share of crossing Ni lost to wafer, at most: {100 * lost:.2f} %")
print(f"Jump length: {jump:.2f} nm")
print(f"Mean driving energy per jump / kT at full thickness: {jump_drive:.3f}")
assert jump_drive < 0.2 and lost < 0.01
print("success")
```

Running it gives:

```
MOVING-INTERFACE TESTS (amounts in Si cells)
Ni2Si start, range 0.04: upper 17.79, lower 17.09
  lower/upper 0.9605, predicted 0.9608
  (total)^2/time 4.054, sharp-interface value 4
Ni2Si start, range 0.02: upper 17.55, lower 17.20
  lower/upper 0.9800, predicted 0.9802
  (total)^2/time 4.024, sharp-interface value 4
Ni2Si start, varying mobility: upper 17.88, lower 16.96
  lower/upper 0.9485, predicted 0.9481
M3Si start, range 0.04: upper 10.19, lower 19.80
  lower/upper 1.9423, predicted 1.9412
Ni2Si ratio extrapolated to zero range: 0.9996
Metal still present: upper 14.86, lower 17.71
  sharp interfaces: upper 14.74, lower 17.81
  lower/upper with metal present: 1.192
EFFECT OF MOVING SILICON
Si share 0.00: lower/upper = 1.0000
Si share 0.05: lower/upper = 0.9048
Si share 0.50: lower/upper = 0.3333
Si share 1.00: lower/upper = 0.0000
WORKED EXAMPLE
Rough volumes Ni, Si: 0.0109, 0.0200 nm^3
Rough volumes Ni2Si, NiSi: 0.0327, 0.0241 nm^3
Ni film: 10.0 nm; Ni atoms: 917 per nm^2
Ni2Si at metal exhaustion: 15.0 nm
Ni atoms that cross NiSi: 459 per nm^2
NiSi formed at Ni2Si interface: 11.06 nm
NiSi formed at Si interface: 11.06 nm
Each part in angstrom: 110.6 angstrom
Total NiSi: 22.1 nm
Depth below NiSi top of ideal marker set at Si interface when NiSi starts: 11.06 nm
Si consumed making Ni2Si: 9.17 nm
Si consumed making NiSi: 9.17 nm
Rough formation energy Ni2Si: -1.45 eV per unit
Rough formation energy NiSi: -0.88 eV per unit
Driving energy per Ni crossing: 0.31 eV
Temperature: 600 K; kT: 0.0517 eV
Assumed mean Ni self-diffusion coefficient: 0.10 nm^2/s
Time to consume all Ni2Si: 204 s
Time to reach half the thickness: 51 s
NEGLECTED EFFECTS
Range 0.01 Ni per Si: lower/upper 0.9900
Assumed Ni solubility bound in Si: 1e-06 per nm^3
Wafer thickness: 5e+05 nm
Share of crossing Ni lost to wafer, at most: 0.11 %
Jump length: 0.25 nm
Mean driving energy per jump / kT at full thickness: 0.068
success
```
